# Holding or freeing the band density in subgap trap fits: a program that tests the result

```python
# RESULT UNDER TEST
# Transfer curves of a thin-film transistor, computed from the Poisson equation with
# an exponential tail and a Gaussian trap peak, do not change when the band edge is
# moved by delta and N_C, N_T, D, V0, mobility are changed together. Thus curves taken
# at a single temperature leave the trap depth D undetermined unless N_C is given.
# Profile likelihoods expose this, and also show how a late voltage window hides the trap density N_G behind the offset V0.
#
# SYMBOLS  u: Fermi level minus band edge (eV); KT: thermal energy (eV)
# N_T, E_t: tail density at the edge (cm^-3 eV^-1) and tail slope energy (eV)
# N_G, D, s: Gaussian total density (cm^-3), depth below the edge (eV), width (eV)
# V0: gate offset (V); mu: mobility (cm2/Vs); N_C: band density (cm^-3)
# Parameter vector: ln N_T, ln E_t, ln N_G, D, ln s, V0, ln mu, ln N_C
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import least_squares, brentq
from scipy.integrate import solve_ivp

Q = sc.e
TEMP = 300.0
KT = sc.k * TEMP / sc.e
EPS = 10.0 * sc.epsilon_0 / 100          # film permittivity, F/cm
THICK = 30e-7                            # film thickness, cm
OXIDE = 100e-7                           # gate insulator thickness, cm
CI = 3.9 * sc.epsilon_0 / 100 / OXIDE    # gate capacitance, F/cm2
VD, WL, NOISE = 0.1, 10.0, 0.03
MASS = 0.34 * sc.m_e
NC_GIVEN = 2 * (2 * np.pi * MASS * sc.k * TEMP / sc.h**2)**1.5 * 1e-6
TRUE = np.array([np.log(1e19), np.log(0.06), np.log(5e16), 0.35,
                 np.log(0.05), 0.5, np.log(12.0), np.log(NC_GIVEN)])
LOW = np.array([np.log(1e16), np.log(0.035), np.log(1e13), 0.1,
                np.log(0.004), -6.0, np.log(0.1), np.log(1e16)])
HIGH = np.array([np.log(3e20), np.log(0.2), np.log(1e19), 0.8,
                 np.log(0.2), 6.0, np.log(1e3), np.log(1e22)])
SCALE = np.array([1.0, 0.3, 1.0, 0.1, 0.5, 0.3, 0.5, 1.0])
VG = np.linspace(0.0, 3.0, 31)
FREE = list(range(7))                    # N_C held at its given value

NODES = 36                               # film mesh, finer at the gate side
x = THICK * np.linspace(0, 1, NODES)**1.5
h = np.diff(x)
CELL = np.zeros(NODES)
CELL[:-1] += h / 2
CELL[1:] += h / 2
DIAG = np.zeros(NODES)
DIAG[:-1] -= 1 / h
DIAG[1:] -= 1 / h
DIAG[0] -= CI / EPS
Z = np.linspace(-6, 6, 25)               # nodes for the Gaussian average
WZ = np.exp(-Z**2 / 2)
WZ /= WZ.sum()
gx, gw = np.polynomial.legendre.leggauss(3)
GX, GW = (gx + 1) / 2, gw / 2            # nodes along the channel potential
memory = {}


def unpack(p):
    v = np.exp(p)
    v[3], v[5] = p[3], p[5]
    return v


def density(u, p, degenerate=0, gradient=False):
    """Total electron density, its u-slope and, if asked, parameter slopes."""
    nt, et, ng, depth, width, _, _, nc = unpack(p)
    boltz, tail = np.exp(u / KT), np.exp(u / et)
    angle = np.pi * KT / et
    b = nt * np.pi * KT / np.sin(angle)
    c = nt * KT * et / (et - KT)
    f = 1 / (1 + np.outer(np.exp((-depth + width * Z) / KT), 1 / boltz))
    g = f * (1 - f) / KT
    trap, trap_slope = ng * (WZ @ f), ng * (WZ @ g)
    n = (nc - c) * boltz + b * tail + trap
    slope = (nc - c) * boltz / KT + b * tail / et + trap_slope
    if degenerate:                       # next order of Fermi statistics
        c2 = -nc / 2**1.5 + nt / (2 / KT - 1 / et)
        n = n + c2 * boltz**2
        slope = slope + 2 * c2 * boltz**2 / KT
    if not gradient:
        return n, slope
    zero = np.zeros_like(u)
    grad = np.column_stack([
        b * tail - c * boltz,
        b * tail * (angle / np.tan(angle) - u / et) + c * boltz * KT / (et - KT),
        trap, trap_slope, -ng * width * ((WZ * Z) @ g), zero, zero, nc * boltz])
    return n, slope, grad


def solve_film(p, volts, degenerate=0):
    """Newton solution of the Poisson equation for all voltages at once."""
    m = len(volts)
    upper = np.tile(np.append(1 / h, 0.0), m)
    diag, cell = np.tile(DIAG, m), np.tile(CELL, m)
    source = np.zeros(m * NODES)
    source[::NODES] = CI / EPS * (volts - p[5])
    u = memory.get(m)
    if u is None:
        u = np.repeat(np.minimum(volts - p[5], -0.1), NODES)
    band = np.zeros((3, m * NODES))
    band[0, 1:] = upper[:-1]
    band[2, :-1] = upper[:-1]
    for _ in range(150):
        n, slope = density(u, p, degenerate)
        res = diag * u + source - Q / EPS * cell * n
        res[:-1] += upper[:-1] * u[1:]
        res[1:] += upper[:-1] * u[:-1]
        band[1] = diag - Q / EPS * cell * slope
        step = solve_banded((1, 1), band, -res)
        u = np.minimum(u + np.clip(step, -0.08, 0.08), 0.3)
        if np.max(np.abs(step)) < 1e-9:
            memory[m] = u
            return u, band, diag, cell
    return None


def transfer(p, vg, degenerate=0):
    """ln(drain current in A) and its derivatives with respect to p."""
    volts = (vg[:, None] - VD * GX).ravel()
    solved = solve_film(p, volts, degenerate)
    if solved is None:                   # rejected as a trial point by the fit
        return np.full(len(vg), 1e3), np.zeros((len(vg), 8))
    u, band, diag, cell = solved
    _, slope, grad = density(u, p, degenerate, True)
    band[1] = diag - Q / EPS * cell * slope
    rhs = Q / EPS * cell[:, None] * grad
    rhs[::NODES, 5] += CI / EPS
    du = solve_banded((1, 1), band, rhs)
    boltz = np.exp(u / KT)
    shape = (len(vg), 3, NODES)
    weight = GW[None, :, None] * CELL[None, None, :]
    carriers = boltz - degenerate * boltz**2 / 2**1.5
    total = (weight * carriers.reshape(shape)).sum(axis=(1, 2))
    ln_i = np.log(WL * Q * VD * total) + p[6] + p[7]
    wb = weight * boltz.reshape(shape)
    jac = np.einsum('agn,agnp->ap', wb, du.reshape(shape + (8,)))
    jac /= KT * wb.sum(axis=(1, 2))[:, None]
    jac[:, 6:8] += 1.0
    return ln_i, jac


def fit(start, free, vg, data):
    """Least-squares minimum over the free parameters; returns p and chi2."""
    free = list(free)
    full = np.clip(start, LOW + 1e-7, HIGH - 1e-7)
    last = {}

    def residual(y):
        p = full.copy()
        p[free] = y
        ln_i, jac = transfer(p, vg)
        last['y'], last['jac'] = y.copy(), jac[:, free] / NOISE
        return (ln_i - data) / NOISE

    def jacobian(y):
        if not np.array_equal(y, last['y']):
            residual(y)
        return last['jac']

    out = least_squares(residual, full[free], jacobian, x_scale=SCALE[free],
                        bounds=(LOW[free], HIGH[free]), ftol=1e-8, xtol=1e-9,
                        gtol=1e-9, max_nfev=60)
    full[free] = out.x
    return full, 2 * out.cost


def move_edge(p, delta):
    """Parameters that should give the same curve after an edge shift."""
    nt, et, _, _, _, _, _, nc = unpack(p)
    c = KT * et / (et - KT)
    new_nc = (nc - c * nt) * np.exp(delta / KT) + c * nt * np.exp(delta / et)
    q = p.copy()
    q[0] += delta / et
    q[3] += delta
    q[5] += delta
    q[7] = np.log(new_nc)
    q[6] += delta / KT + p[7] - q[7]
    return q


# --- occupation formula against a direct sum over the density of states
nt, et, ng, depth, width, v0, mu, nc = unpack(TRUE)
energy = np.linspace(-1.5, 0, 1501)
dos = nt * np.exp(energy / et) + ng * np.exp(
    -(energy + depth)**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))
dos *= energy[1] - energy[0]
dos[[0, -1]] /= 2


def direct_density(u):
    u = min(u, 0.1)
    return nc * np.exp(u / KT) + np.sum(dos / (1 + np.exp((energy - u) / KT)))


u_test = np.array([-0.5, -0.35, -0.2, -0.1])
direct = np.array([direct_density(v) for v in u_test])
occupation_error = np.max(np.abs(density(u_test, TRUE)[0] / direct - 1))
assert occupation_error < 3e-3

# --- film solution against shooting from the back surface
v_test = np.array([1.0, 3.0])
u_film = solve_film(TRUE, v_test)[0].reshape(2, NODES)
poisson_error = 0.0
for volt, film in zip(v_test, u_film):
    def shoot(back):
        return solve_ivp(
            lambda s, y: [y[1], Q / EPS * direct_density(y[0]),
                          nc * np.exp(min(y[0], 0.1) / KT)],
            (0, THICK), [back, 0.0, 0.0], rtol=1e-7,
            atol=[1e-9, 1e-2, 1.0]).y[:, -1]

    def gate_error(back):
        y = shoot(back)
        return v0 + y[0] + EPS * y[1] / CI - volt

    back = brentq(gate_error, film[-1] - 0.02, film[-1] + 0.02, xtol=1e-9)
    sheet = nc * np.sum(CELL * np.exp(film / KT))
    poisson_error = max(poisson_error, abs(np.log(sheet / shoot(back)[2])))
assert poisson_error < 0.01

# --- three-point channel integral against a twenty-point one
g20, w20 = np.polynomial.legendre.leggauss(20)
u20 = solve_film(TRUE, 0.5 - VD * (g20 + 1) / 2)[0].reshape(20, NODES)
fine = WL * mu * Q * VD * nc * np.sum(w20 / 2 * (np.exp(u20 / KT) @ CELL))
drain_error = abs(transfer(TRUE, np.array([0.5]))[0][0] - np.log(fine))
assert drain_error < 5e-3

# --- sensitivities against finite differences
ln_true, jac_true = transfer(TRUE, VG)
sens_error = 0.0
for j in range(8):
    d = np.zeros(8)
    d[j] = 1e-4
    num = (transfer(TRUE + d, VG)[0] - transfer(TRUE - d, VG)[0]) / 2e-4
    sens_error = max(sens_error, np.max(np.abs(num - jac_true[:, j]))
                     / np.max(np.abs(num)))
assert sens_error < 2e-3

# --- exact flat direction: finite shift and null vector
flat_error = max(np.max(np.abs(transfer(move_edge(TRUE, s), VG)[0] - ln_true))
                 for s in (-0.05, 0.05))
assert flat_error < 1e-6
tangent = (move_edge(TRUE, 1e-5) - move_edge(TRUE, -1e-5)) / 2e-5
tangent /= np.linalg.norm(tangent)
_, sing8, vt8 = np.linalg.svd(jac_true / NOISE, full_matrices=False)
null_overlap = abs(vt8[-1] @ tangent)
assert sing8[-1] < 1e-4 * sing8[-2] and null_overlap > 0.9999

# --- synthetic data and best fit with N_C given
rng = np.random.default_rng(7)
data = ln_true + NOISE * rng.standard_normal(len(VG))
blind = np.array([np.log(3e18), np.log(0.08), np.log(1e17), 0.42,
                  np.log(0.08), 0.3, np.log(6.0), TRUE[7]])
blind_fit, chi_blind = fit(blind, FREE, VG, data)
best, chi_best = fit(TRUE, FREE, VG, data)
if chi_blind < chi_best:
    best, chi_best = blind_fit, chi_blind
chi_truth = np.sum(((ln_true - data) / NOISE)**2)
assert 4 < chi_best < 60 and 0 <= chi_truth - chi_best < 30
jac_best = transfer(best, VG)[1][:, :7] / NOISE
errors = np.sqrt(np.diag(np.linalg.inv(jac_best.T @ jac_best)))


def limit(j, sign):
    """Edge of the profile interval at 3.84, or None if it stays open."""
    others = [i for i in FREE if i != j]
    step = min(errors[j], (HIGH[j] - LOW[j]) / 6)
    p, old_value, old_root = best.copy(), best[j], 0.0
    for k in range(1, 9):
        value = best[j] + sign * k * step
        if not LOW[j] < value < HIGH[j]:
            return None
        p[j] = value
        p, chi = fit(p, others, VG, data)
        rise = chi - chi_best
        assert rise > -0.05              # the best fit must stay the best
        root = np.sqrt(max(rise, 0.0))
        if rise > 3.84:
            part = (np.sqrt(3.84) - old_root) / (root - old_root)
            return old_value + part * (value - old_value)
        old_value, old_root = value, root
    return None


intervals = [(limit(j, -1), limit(j, 1)) for j in FREE]

# --- weakest and strongest combinations, energies in units of KT
unit = np.array([1, 1, 1, KT, 1, KT, 1])
_, sing7, vt7 = np.linalg.svd(jac_best * unit, full_matrices=False)

# --- with N_C free the depth profile must be flat
flat_rise = {}
for sign in (-1, 1):
    p = best.copy()
    for shift in (0.025, 0.05):
        p[3] = best[3] + sign * shift
        p, chi = fit(p, [0, 1, 2, 4, 5, 6, 7], VG, data)
        flat_rise[sign * shift] = chi - chi_best
assert max(abs(v) for v in flat_rise.values()) < 0.02

# --- doubling the assumed N_C moves the fitted depth by a predicted amount
predicted = brentq(lambda s: move_edge(best, s)[7] - best[7] - np.log(2), 0, 0.1)
doubled = best.copy()
doubled[7] += np.log(2)
doubled, chi_doubled = fit(doubled, FREE, VG, data)
depth_shift = doubled[3] - best[3]
assert abs(depth_shift - predicted) < 5e-4 and abs(chi_doubled - chi_best) < 0.02

# --- coverage of the 3.84 rule for the depth
ratios = []
for _ in range(40):
    fake = ln_true + NOISE * rng.standard_normal(len(VG))
    p, chi_fixed = fit(TRUE, [0, 1, 2, 4, 5, 6], VG, fake)
    ratios.append(chi_fixed - fit(p, FREE, VG, fake)[1])
ratios = np.array(ratios)
coverage = np.mean(ratios < 3.84)
assert coverage >= 0.8 and 0.3 < ratios.mean() < 2.0

# --- a window that starts after the trap has filled
late = VG[VG > 1.55]
ln_late = transfer(TRUE, late)[0]
more = TRUE.copy()
more[2] += np.log(1.2)
raw_change = np.max(np.abs(transfer(more, late)[0] - ln_late))
more[5] -= Q * THICK * 0.2 * ng / CI
left_change = np.max(np.abs(transfer(more, late)[0] - ln_late))
assert left_change < 0.2 * raw_change


def density_profile(vg, compensate):
    """Noise-free chi2 rise when N_G is held at wrong values."""
    target = transfer(TRUE, vg)[0]
    rises = {}
    for chain in ((16.4, 16.0, 15.0, 14.0), (17.0, 17.3)):
        p = TRUE.copy()
        for log_ng in chain:
            old = np.exp(p[2])
            p[2] = log_ng * np.log(10)
            if compensate:
                p[5] -= Q * THICK * (np.exp(p[2]) - old) / CI
            p, rises[log_ng] = fit(p, [0, 1, 3, 4, 5, 6], vg, target)
    return rises


full_rise = density_profile(VG, False)
late_rise = density_profile(late, True)
assert full_rise[14.0] > 3.84 and late_rise[14.0] < 0.05 * full_rise[14.0]

# --- size of neglected effects
fermi_data = transfer(TRUE, VG, 1)[0]
fermi_fit, fermi_chi = fit(TRUE, FREE, VG, fermi_data)
mob_fit, mob_chi = fit(TRUE, FREE, VG, ln_true + np.log(1 + 0.1 * VG / VG[-1]))
u_top = solve_film(TRUE, v_test)[0].reshape(2, NODES)[1]
field = CI * (3.0 - v0 - u_top[0]) / EPS              # V/cm in the film
confine = 2.338 * (sc.hbar**2 / (2 * MASS) * (Q * field * 100)**2)**(1 / 3) / Q
i_low, i_top = np.exp(ln_true[0]), np.exp(ln_true[-1])

print(f"kT = {KT*1e3:.2f} meV at {TEMP:.0f} K; N_C = {nc:.3e} cm^-3 (mass 0.34 m_e)")
print(f"film {THICK*1e7:.0f} nm, rel. permittivity 10; SiO2 {OXIDE*1e7:.0f} nm, 3.9")
print(f"gate capacitance = {CI*1e9:.2f} nF/cm2; W/L = {WL:.0f}; V_D = {VD} V")
print(f"data: {len(VG)} points, V_G {VG[0]:.1f} to {VG[-1]:.1f} V, noise {NOISE*100:.0f} %")
print(f"true current: {i_low:.3e} A at lowest, {i_top:.3e} A at highest V_G")
print(f"u at V_G = 3 V: front {u_top[0]:.4f} eV, back {u_top[-1]:.4f} eV")
print(f"max relative occupation error = {occupation_error:.1e}")
print(f"film solver vs shooting, ln free charge = {poisson_error:.1e}")
print(f"channel integral error in ln I = {drain_error:.1e}")
print(f"max relative sensitivity error = {sens_error:.1e}")
print(f"edge shift +-0.05 eV: max change of ln I = {flat_error:.1e}")
print(f"N_C free: two smallest singular values = {sing8[-1]:.1e}, {sing8[-2]:.3f}")
print(f"overlap of null vector with predicted tangent = {null_overlap:.8f}")
print(f"chi2: best {chi_best:.3f}, truth {chi_truth:.3f}, blind start {chi_blind:.3f}")
print("profile intervals (N_C given): true | best | lower | upper")
names = ["N_T (cm^-3 eV^-1)", "E_t (eV)", "N_G (cm^-3)", "D (eV)", "s (eV)",
         "V0 (V)", "mu (cm2/Vs)"]
for j, name in enumerate(names):
    def show(v):
        if v is None:
            return "open"
        return f"{v if j in (3, 5) else np.exp(v):.4g}"
    print(f"  {name}: {show(TRUE[j])} | {show(best[j])} | "
          f"{show(intervals[j][0])} | {show(intervals[j][1])}")
print("weakest direction (lnN_T,lnE_t,lnN_G,D/kT,ln s,V0/kT,ln mu):")
print("  " + " ".join(f"{v:.3f}" for v in vt7[-1]))
print(f"std. error along weakest {1/sing7[-1]:.4f}, strongest {1/sing7[0]:.6f}")
print("N_C free, depth moved (eV): chi2 rise")
print("  " + "; ".join(f"{k:+.3f}: {v:.1e}" for k, v in sorted(flat_rise.items())))
print(f"N_C doubled: D shift fitted {depth_shift*1e3:.2f}, predicted {predicted*1e3:.2f} meV")
print(f"N_C doubled: fitted mu = {np.exp(doubled[6]):.3f} cm2/Vs")
print(f"coverage of 3.84 rule for D = {coverage:.3f} in {len(ratios)} data sets")
print(f"mean likelihood-ratio statistic = {ratios.mean():.3f}")
print(f"trap sheet voltage q t N_G/C = {Q*THICK*ng/CI:.4f} V")
print(f"late window: {len(late)} points from V_G = {late[0]:.1f} V")
print(f"N_G +20 %: max ln I change {raw_change:.4f}, with V0 shifted {left_change:.4f}")
print("noise-free chi2 rise, log10 N_G: full window | late window")
for key in sorted(full_rise):
    print(f"  {key:.1f}: {full_rise[key]:.4g} | {late_rise[key]:.4g}")
print("neglected effects:")
for label, p, chi in (("Fermi statistics", fermi_fit, fermi_chi),
                      ("10 % mobility rise", mob_fit, mob_chi)):
    print(f"  {label}: D shift {(p[3]-TRUE[3])*1e3:.2f} meV, N_T x "
          f"{np.exp(p[0]-TRUE[0]):.3f}, mu x {np.exp(p[6]-TRUE[6]):.3f}, chi2 {chi:.3f}")
print(f"  contact of 5 kOhm: {i_top*5e3/VD*100:.3f} % of V_D at top current")
print(f"  front field {field/1e6:.4f} MV/cm; triangular-well level {confine*1e3:.1f} meV")
print(f"  insulator field at V_G = 3 V: {(3-v0-u_top[0])/OXIDE/1e6:.3f} MV/cm")
print(f"  donors of 1e16 cm^-3: gate offset {Q*1e16*THICK/CI:.4f} V")
print(f"  dissipated power at top current: {i_top*VD*1e9:.2f} nW")
print("PASS")
```

Printed output:

```
kT = 25.85 meV at 300 K; N_C = 4.975e+18 cm^-3 (mass 0.34 m_e)
film 30 nm, rel. permittivity 10; SiO2 100 nm, 3.9
gate capacitance = 34.53 nF/cm2; W/L = 10; V_D = 0.1 V
data: 31 points, V_G 0.0 to 3.0 V, noise 3 %
true current: 2.267e-14 A at lowest, 2.594e-07 A at highest V_G
u at V_G = 3 V: front -0.0666 eV, back -0.1720 eV
max relative occupation error = 2.3e-04
film solver vs shooting, ln free charge = 9.3e-04
channel integral error in ln I = 6.6e-08
max relative sensitivity error = 8.5e-08
edge shift +-0.05 eV: max change of ln I = 5.4e-12
N_C free: two smallest singular values = 3.0e-12, 1.897
overlap of null vector with predicted tangent = 1.00000000
chi2: best 17.201, truth 27.765, blind start 17.201
profile intervals (N_C given): true | best | lower | upper
  N_T (cm^-3 eV^-1): 1e+19 | 1.135e+19 | 5.163e+18 | 3.427e+19
  E_t (eV): 0.06 | 0.0586 | 0.04661 | 0.07705
  N_G (cm^-3): 5e+16 | 5e+16 | 4.131e+16 | 5.637e+16
  D (eV): 0.35 | 0.3521 | 0.3463 | 0.3649
  s (eV): 0.05 | 0.05025 | 0.0423 | 0.0558
  V0 (V): 0.5 | 0.5013 | 0.4891 | 0.5197
  mu (cm2/Vs): 12 | 12.7 | 9.616 | 25.39
weakest direction (lnN_T,lnE_t,lnN_G,D/kT,ln s,V0/kT,ln mu):
  -0.789 0.219 -0.122 -0.153 -0.090 -0.398 -0.352
std. error along weakest 0.6271, strongest 0.001159
N_C free, depth moved (eV): chi2 rise
  -0.050: 8.8e-10; -0.025: 4.9e-09; +0.025: -4.6e-10; +0.050: -1.1e-09
N_C doubled: D shift fitted 18.85, predicted 18.85 meV
N_C doubled: fitted mu = 13.166 cm2/Vs
coverage of 3.84 rule for D = 0.975 in 40 data sets
mean likelihood-ratio statistic = 0.799
trap sheet voltage q t N_G/C = 0.6960 V
late window: 15 points from V_G = 1.6 V
N_G +20 %: max ln I change 0.5278, with V0 shifted 0.0306
noise-free chi2 rise, log10 N_G: full window | late window
  14.0: 2257 | 0.0004044
  15.0: 2119 | 0.0002611
  16.0: 947.4 | 2.14e-07
  16.4: 60.39 | 1.594e-07
  17.0: 454.2 | 7.821e-07
  17.3: 1224 | 3.675e-06
neglected effects:
  Fermi statistics: D shift -0.39 meV, N_T x 0.976, mu x 0.982, chi2 0.000
  10 % mobility rise: D shift 3.89 meV, N_T x 1.119, mu x 1.194, chi2 0.005
  contact of 5 kOhm: 1.297 % of V_D at top current
  front field 0.1001 MV/cm; triangular-well level 52.4 meV
  insulator field at V_G = 3 V: 0.257 MV/cm
  donors of 1e16 cm^-3: gate offset 0.1392 V
  dissipated power at top current: 25.94 nW
PASS
```
